**Stability of a ferroelectric with negative capacitance in series with a dielectric**

For uniform polarization, a ferroelectric layer with negative capacitance $C_f$ at $P=0$ is stabilized by a series capacitance $C_s<|C_f|$, and the total $C=C_s|C_f|/(|C_f|-C_s)$ is positive. Here $P$ is the polarization, $\alpha$ and $\beta$ are the Landau coefficients, $g$ is the gradient coefficient, and $t_f$ and $t_d$ are the ferroelectric and dielectric thicknesses. The program finds stable states by Newton iteration on the two-variable energy and asserts the threshold, the polar states above it, and the capacitances obtained from finite differences of charge. For ideal electrodes, a finite-element Poisson problem is used to assert the stripe thickness limit and the loss of the electrostatic stripe penalty when a metal plane separates the layers. Time integration is used to assert the growth rate and the end state of the leakage instability for uniform interface charge, assuming ideal electrodes and interface states whose energy does not shift as they fill. For the example, the output gives $C_s=132.8$, $C_f=-247.8$ and $C=286.2$ µF/cm², with ideal-electrode thickness limits of 7.46 nm for uniform states and 5.06 nm for stripes. It also shows that a rough electrode screening length of 0.01 nm lowers the total to 38.3 µF/cm².

## Numerical verification

```python
"""
Result under test: a ferroelectric layer whose own capacitance C_f is negative
at P = 0 is stabilized (uniform states) by a series capacitance C_s < |C_f|,
and the total C = C_s |C_f| / (|C_f| - C_s) is then positive.  A wide film must
also resist stripes, which for ideal electrodes and no gradient cost along z
limits its thickness to min over k of
  t_c(k) = arctan( sqrt(eps_x e) tanh(k t_d) / eps_d ) / (k sqrt(eps_x / e)),
  e = 1/|alpha + g k^2| - eps_b.
Symbols: P polarization, Q free charge per area, V applied voltage,
alpha, beta Landau coefficients (f = alpha P^2/2 + beta P^4/4),
g gradient coefficient (g (dP/dx)^2 / 2), eps_b background permittivity along z,
eps_x in-plane permittivity of the ferroelectric, eps_d dielectric permittivity,
t_f, t_d thicknesses of ferroelectric and dielectric.  SI units inside.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

eps0 = const.epsilon_0
nm = 1e-9

# Round model parameters for illustration, not those of a real material stack
alpha, beta, g = -1.0e8, 2.5e9, 1.0e-10
eps_b, eps_x, eps_d = 10 * eps0, 200 * eps0, 300 * eps0
t_f, t_d = 4 * nm, 2 * nm
V_work = 0.020

C_s = eps_d / t_d
C_f = (eps_b + 1 / alpha) / t_f
C_abs = abs(C_f)
C_total = C_s * C_abs / (C_abs - C_s)
P_spont = np.sqrt(-alpha / beta)

# ---- Uniform states from the two-variable energy -------------------------
P, Q, V, cs, eb = sp.symbols("P Q V cs eb", real=True)
energy = (t_f * (alpha * P**2 / 2 + beta * P**4 / 4 + (Q - P)**2 / (2 * eb))
          + Q**2 / (2 * cs) - Q * V)
args = (P, Q, V, cs, eb)
gradient = sp.lambdify(args, [sp.diff(energy, s) for s in (P, Q)], "numpy")
hessian = sp.lambdify(args, sp.hessian(energy, (P, Q)).tolist(), "numpy")


def stable_states(voltage, series_cap, background=eps_b):
    """Stable (P, Q) reached by Newton iteration from both polarities."""
    found = []
    for start in (-0.3, 0.3):
        x = np.array([start, start])
        for _ in range(200):
            p = (x[0], x[1], voltage, series_cap, background)
            x = x - np.linalg.solve(np.array(hessian(*p), float),
                                    np.array(gradient(*p), float))
        p = (x[0], x[1], voltage, series_cap, background)
        assert np.max(np.abs(gradient(*p))) < 1e-10
        assert np.linalg.eigvalsh(np.array(hessian(*p), float)).min() > 0
        found.append(x)
    return found


# Threshold: one state at P = 0 below |C_f|, two polar states above it
for ratio in (0.5, 0.97):
    low, high = stable_states(0.0, ratio * C_abs)
    assert abs(low[0]) < 1e-9 and abs(high[0]) < 1e-9
for ratio in (1.03, 1.3):
    low, high = stable_states(0.0, ratio * C_abs)
    P_formula = np.sqrt((-alpha - 1 / (eps_b + ratio * C_abs * t_f)) / beta)
    assert abs(high[0] / P_formula - 1) < 1e-7
    assert abs(low[0] / P_formula + 1) < 1e-7

# Too large a background permittivity: even a tiny C_s does not stabilize
assert stable_states(0.0, 1e-3, 1.2 / abs(alpha))[1][0] > 0.05

# Total and layer capacitance from finite differences of the charge
dV = 1e-5
plus, minus = stable_states(dV, C_s)[1], stable_states(-dV, C_s)[1]
dQ = plus[1] - minus[1]
C_numeric = dQ / (2 * dV)
C_layer = dQ / (2 * dV - dQ / C_s)
assert abs(C_numeric / C_total - 1) < 1e-5
assert abs(C_layer / C_f - 1) < 1e-5
assert C_numeric > C_s

# Moderately above threshold, the uniform polar state has a positive total
# capacitance although the layer is still negative
C_big = 1.3 * C_abs
P_big = stable_states(0.0, C_big)[1][0]
dQ = stable_states(dV, C_big)[1][1] - stable_states(-dV, C_big)[1][1]
C_total_big = dQ / (2 * dV)
C_layer_big = (eps_b + 1 / (alpha + 3 * beta * P_big**2)) / t_f
assert C_total_big > 0 and C_layer_big < 0
assert abs(C_total_big * (1 / C_big + 1 / C_layer_big) - 1) < 1e-4

# Working point: the same state from both polarities, so no hysteresis
for voltage in (0.005, V_work, 0.1):
    low, high = stable_states(voltage, C_s)
    assert np.allclose(low, high, atol=1e-10)
P_w, Q_w = stable_states(V_work, C_s)[1]
V_d = Q_w / C_s
V_f = V_work - V_d
assert V_f < 0 and V_d > V_work


# ---- Stripes: finite-element Poisson problem across the stack ------------
def stripe_stiffness(k, thickness, gap=0.0, g_z=0.0, metal_between=False):
    """Lowest stiffness of P(z) cos(kx); gap = vacuum gap at each electrode."""
    n_f, n_d = 80, 40
    layers = [(thickness, eps_x, eps_b, n_f), (t_d, eps_d, eps_d, n_d)]
    first = 0
    if gap > 0:
        layers = [(gap, eps0, eps0, 1)] + layers + [(gap, eps0, eps0, 1)]
        first = 1
    h = np.concatenate([np.full(n, t / n) for t, _, _, n in layers])
    ex = np.concatenate([np.full(n, a) for _, a, _, n in layers])
    ez = np.concatenate([np.full(n, b) for _, _, b, n in layers])
    size = len(h) + 1
    S = np.zeros((size, size))
    for e in range(len(h)):
        S[e:e+2, e:e+2] += ez[e] / h[e] * np.array([[1, -1], [-1, 1]])
        S[e:e+2, e:e+2] += ex[e] * k**2 * h[e] / 6 * np.array([[2, 1], [1, 2]])
    B = np.zeros((size, n_f))
    for j in range(n_f):
        e = first + j
        B[e, j], B[e + 1, j] = -1 / np.sqrt(h[e]), 1 / np.sqrt(h[e])
    grounded = {0, size - 1}
    if metal_between:
        grounded.add(first + n_f)
    free = [i for i in range(size) if i not in grounded]
    K = B[free].T @ np.linalg.solve(S[np.ix_(free, free)], B[free])
    step = np.diff(np.eye(n_f), axis=0) / (thickness / n_f)
    K = (K + K.T) / 2 + g_z * step.T @ step
    return alpha + g * k**2 + np.linalg.eigvalsh(K)[0]


def critical_thickness(k):
    e = 1 / np.abs(alpha + g * k**2) - eps_b
    kappa = k * np.sqrt(eps_x / e)
    return np.arctan(np.sqrt(eps_x * e) * np.tanh(k * t_d) / eps_d) / kappa


k_edge = np.sqrt(-alpha / g)
for fraction in (0.2, 0.5, 0.8):
    k = fraction * k_edge
    assert abs(stripe_stiffness(k, critical_thickness(k))) < 1e-3 * abs(alpha)

t_uniform = (1 / abs(alpha) - eps_b) / C_s
assert abs(critical_thickness(1e-4 * k_edge) / t_uniform - 1) < 1e-5
k_fine = np.linspace(0.001, 0.999, 4000) * k_edge
t_all = critical_thickness(k_fine)
t_stripe = t_all.min()
k_stripe = k_fine[t_all.argmin()]

k_scan = np.linspace(0.0, 1.2, 61) * k_edge


def softest(thickness, **options):
    return min(stripe_stiffness(k, thickness, **options) for k in k_scan)


assert softest(0.97 * t_stripe) > 0 > softest(1.03 * t_stripe)
uniform_stiffness = alpha + 1 / (eps_b + C_s * t_f)
assert abs(stripe_stiffness(0.0, t_f) / uniform_stiffness - 1) < 1e-6
# Between the two limits: uniform test passed, stripe test failed
t_between = (t_stripe + t_uniform) / 2
assert stripe_stiffness(0.0, t_between) > 0 > softest(t_between)
margin = softest(t_f)
margin_gz = softest(t_f, g_z=g)
assert margin > 0
# With ideal electrodes, a metal plane between the layers removes the
# electrostatic stripe penalty
k = 0.5 * k_edge
bare = alpha + g * k**2
assert abs(stripe_stiffness(k, t_f, metal_between=True) / bare - 1) < 1e-6

# ---- Neglected effects for the same stack --------------------------------
# Imperfect electrode screening as a rough effective vacuum gap
screening = 0.01 * nm
C_s_real = 1 / (1 / C_s + 2 * screening / eps0)
C_real = 1 / (1 / C_s_real - 1 / C_abs)
expected = alpha + 1 / (eps_b + C_s_real * t_f)
assert abs(stripe_stiffness(0.0, t_f, gap=screening) / expected - 1) < 1e-6
margin_gap = softest(t_f, gap=screening)
assert margin_gap > margin and C_real > 0


def voltage_at(pol):
    field = alpha * pol + beta * pol**3
    return t_f * field + (pol + eps_b * field) / C_s


# End of the negative range, and rough breakdown field of 1 MV/cm, both for a
# linear dielectric
V_end = voltage_at(P_spont / np.sqrt(3))
E_break = 1e8
P_break = brentq(lambda p: p + eps_b * (alpha * p + beta * p**3)
                 - eps_d * E_break, 0, 1)
V_break = voltage_at(P_break)

# Rough cubic stiffening of the dielectric: E = D/eps_d + b D^3, evaluated at
# the working-point charge of the linear dielectric; it grows with the charge
b_diel = 7e9
nonlinear = b_diel * Q_w**2 * eps_d

# Tunnelling conductance per area, rough 1 eV barrier, free-electron mass,
# zero temperature, with the prefactor of the transmission set to one
barrier = 1.0 * const.e
kappa0 = np.sqrt(2 * const.m_e * barrier) / const.hbar


def tunnel_conductance(d):
    a = kappa0 * d
    integral = quad(lambda y: y * np.exp(-2 * (np.hypot(a, y) - a)),
                    0, 12 * np.sqrt(a) + 20, epsabs=0, limit=200)[0]
    return (2 * const.e**2 / const.h / (2 * np.pi * d**2)
            * integral * np.exp(-2 * a))


G_d = tunnel_conductance(t_d)
G_stack = tunnel_conductance(t_f + t_d)
closed = (const.e**2 / const.h / np.pi * np.exp(-2 * kappa0 * t_d)
          * (kappa0 / (2 * t_d) + 1 / (4 * t_d**2)))
assert abs(G_d / closed - 1) < 1e-6
tau = (C_abs - C_s) / G_d


# Uniform leakage onto the interface at V = 0, integrated in time, for ideal
# electrodes and interface states whose energy does not shift as they fill
def polarization_with_charge(s):
    def mismatch(p):
        field = alpha * p + beta * p**3
        return t_f * field + (eps_b * field + p - s) / C_s
    return brentq(mismatch, -1, 1, xtol=1e-15, rtol=1e-14)


def dielectric_voltage(s):
    p = polarization_with_charge(s)
    return -t_f * (alpha * p + beta * p**3)


run = solve_ivp(lambda t, s: [tau * G_d * dielectric_voltage(s[0])],
                (0, 60), [1e-5], t_eval=[0, 3, 60], rtol=1e-7, atol=1e-11)
assert run.success
growth = dielectric_voltage(run.y[0, 1]) / dielectric_voltage(run.y[0, 0])
assert abs(growth / np.exp(3) - 1) < 1e-3
P_leaked = polarization_with_charge(run.y[0, 2])
assert abs(P_leaked / P_spont - 1) < 1e-4

# Temperature margin from a rough Curie constant of 1.5e5 K, with all
# parameters other than alpha held fixed
curie = 1.5e5
slope = 1 / (eps0 * curie)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("alpha", alpha, "m/F")
show("beta", beta, "m^5/(F C^2)")
show("gradient coefficient g", g, "m^3/F")
show("relative eps_b", eps_b / eps0, "")
show("relative eps_x", eps_x / eps0, "")
show("relative eps_d", eps_d / eps0, "")
show("ferroelectric thickness", t_f / nm, "nm")
show("dielectric thickness", t_d / nm, "nm")
show("free spontaneous polarization", P_spont * 100, "uC/cm2")
show("eps_b |alpha|", eps_b * abs(alpha), "")
show("ferroelectric capacitance C_f", C_f * 100, "uF/cm2")
show("series capacitance C_s", C_s * 100, "uF/cm2")
show("total capacitance, formula", C_total * 100, "uF/cm2")
show("total capacitance, from charge", C_numeric * 100, "uF/cm2")
show("total capacitance, SI", C_total, "F/m2")
show("gain C/C_s", C_total / C_s, "")
show("applied voltage", V_work * 1e3, "mV")
show("polarization at this voltage", P_w * 100, "uC/cm2")
show("charge at this voltage", Q_w * 100, "uC/cm2")
show("ferroelectric voltage", V_f * 1e3, "mV")
show("dielectric voltage", V_d * 1e3, "mV")
show("ferroelectric field", V_f / t_f * 1e-8, "MV/cm", ".3g")
show("dielectric field", V_d / t_d * 1e-8, "MV/cm", ".3g")
show("C_s = 1.3|C_f|: polarization", P_big * 100, "uC/cm2")
show("C_s = 1.3|C_f|: layer capacitance", C_layer_big * 100, "uF/cm2")
show("C_s = 1.3|C_f|: total capacitance", C_total_big * 100, "uF/cm2")
show("thickness limit, uniform", t_uniform / nm, "nm", ".3g")
show("thickness limit, stripes", t_stripe / nm, "nm", ".3g")
show("stripe period at that limit", 2 * np.pi / k_stripe / nm, "nm", ".3g")
show("stiffness of uniform mode", uniform_stiffness, "m/F", ".3g")
show("stiffness of softest stripe", margin, "m/F", ".3g")
show("same with z gradient cost", margin_gz, "m/F", ".3g")
show("half stripe period at k=sqrt(|alpha|/g)", np.pi / k_edge / nm, "nm", ".3g")
show("end of negative range, voltage", V_end * 1e3, "mV", ".3g")
show("rough breakdown field", E_break * 1e-8, "MV/cm")
show("voltage at breakdown field, linear dielectric", V_break * 1e3, "mV", ".3g")
show("rough screening length per electrode", screening / nm, "nm")
show("series capacitance with screening", C_s_real * 100, "uF/cm2", ".3g")
show("total capacitance with screening", C_real * 100, "uF/cm2", ".3g")
show("gain over that series capacitance", C_real / C_s_real, "", ".3g")
show("softest stripe with screening", margin_gap, "m/F", ".3g")
show("rough dielectric cubic coefficient", b_diel, "m^5/(F C^2)")
show("dielectric field correction at working-point charge", 100 * nonlinear, "%", ".2g")
show("rough tunnel barrier", barrier / const.e, "eV")
show("tunnel conductance, dielectric", G_d * 1e-4, "S/cm2", ".2g")
show("tunnel conductance, whole stack", G_stack * 1e-4, "S/cm2", ".2g")
show("leakage growth time", tau * 1e6, "us", ".2g")
show("polarization after leakage", P_leaked * 100, "uC/cm2")
show("rough Curie constant", curie, "K")
show("distance below Curie-Weiss temperature", -alpha / slope, "K", ".3g")
show("cooling margin before stripes", margin / slope, "K", ".2g")
print("all good")
```

Running it gives:

```
alpha: -1e+08 m/F
beta: 2.5e+09 m^5/(F C^2)
gradient coefficient g: 1e-10 m^3/F
relative eps_b: 10
relative eps_x: 200
relative eps_d: 300
ferroelectric thickness: 4 nm
dielectric thickness: 2 nm
free spontaneous polarization: 20 uC/cm2
eps_b |alpha|: 0.008854
ferroelectric capacitance C_f: -247.8 uF/cm2
series capacitance C_s: 132.8 uF/cm2
total capacitance, formula: 286.2 uF/cm2
total capacitance, from charge: 286.2 uF/cm2
total capacitance, SI: 2.862 F/m2
gain C/C_s: 2.155
applied voltage: 20 mV
polarization at this voltage: 5.331 uC/cm2
charge at this voltage: 5.287 uC/cm2
ferroelectric voltage: -19.81 mV
dielectric voltage: 39.81 mV
ferroelectric field: -0.0495 MV/cm
dielectric field: 0.199 MV/cm
C_s = 1.3|C_f|: polarization: 9.575 uC/cm2
C_s = 1.3|C_f|: layer capacitance: -798 uF/cm2
C_s = 1.3|C_f|: total capacitance: 540.2 uF/cm2
thickness limit, uniform: 7.46 nm
thickness limit, stripes: 5.06 nm
stripe period at that limit: 10.5 nm
stiffness of uniform mode: 8.51e+07 m/F
stiffness of softest stripe: 2.3e+07 m/F
same with z gradient cost: 2.5e+07 m/F
half stripe period at k=sqrt(|alpha|/g): 3.14 nm
end of negative range, voltage: 55.6 mV
rough breakdown field: 1 MV/cm
voltage at breakdown field, linear dielectric: 278 mV
rough screening length per electrode: 0.01 nm
series capacitance with screening: 33.2 uF/cm2
total capacitance with screening: 38.3 uF/cm2
gain over that series capacitance: 1.15
softest stripe with screening: 1.67e+08 m/F
rough dielectric cubic coefficient: 7e+09 m^5/(F C^2)
dielectric field correction at working-point charge: 5.2 %
rough tunnel barrier: 1 eV
tunnel conductance, dielectric: 2.1 S/cm2
tunnel conductance, whole stack: 1.1e-18 S/cm2
leakage growth time: 55 us
polarization after leakage: 20 uC/cm2
rough Curie constant: 1.5e+05 K
distance below Curie-Weiss temperature: 133 K
cooling margin before stripes: 31 K
all good
```
